# Landau levels in graphene under real and strain-induced magnetic fields: a program that tests the result

```python
"""First Landau levels of graphene in a real field B plus a pseudofield Bs.

Result under test: E1(valley) = v*sqrt(2*|B + valley*Bs|) in atomic units,
valley = +1 (K, fields add) or -1 (K', fields subtract), v = Fermi velocity.
The pseudofield of a strain eps_yy = g*y is Bs = hbar*beta*g/(2*e*d), where
d = bond length, beta = -dln(hopping)/dln(bond length), y = armchair direction.
This assumes that both sublattices follow the same smooth displacement, with no
relaxation of one against the other.
Independent roads: a finite-difference Dirac operator, and a tight-binding
ribbon built from displaced atoms, with Peierls phases for the real field.
Ribbon lengths are in nm, energies in eV, fields in tesla.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal

# Inputs
B_real, B_pseudo = 10.0, 6.0
velocity = 1.0e6                      # m/s
lattice = 0.246                       # nm, rough graphene value
beta = 3.0                            # rough graphene value
kappa = 4.0                           # rough effective dielectric constant
scattering_time = 1.0e-13             # s, rough
half_width = 80.0                     # nm, half width of the test ribbon
offset = 20.0                         # nm, distance from the strip centre

# Units
e, hbar = const.e, const.hbar
bohr = const.physical_constants["Bohr radius"][0]
hartree = const.physical_constants["Hartree energy in eV"][0]
v_atomic_unit = const.physical_constants["atomic unit of velocity"][0]
field_unit = hbar / (e * bohr**2)     # tesla per atomic unit of field
v_au = velocity / v_atomic_unit
bond = lattice / np.sqrt(3.0)
hbar_v = hbar * velocity / e * 1e9    # eV nm
hopping = hbar_v / (1.5 * bond)       # eV
flux_factor = e / hbar * 1e-18        # 1/(T nm^2)
gradient = 2 * bond * B_pseudo * flux_factor / beta   # strain per nm


def level(field_tesla, n=1):
    """Derived Landau-level energy in eV."""
    return v_au * np.sqrt(2 * n * abs(field_tesla) / field_unit) * hartree


def magnetic_length(field_tesla):
    """Magnetic length in nm."""
    return 1 / np.sqrt(flux_factor * abs(field_tesla))


def dirac_levels(field_tesla, force_ratio=0.0):
    """Finite-difference Dirac spectrum (eV) at zero k_x.

    force_ratio = (in-plane electric force)/(v*|field|), all atomic units.
    The two spinor components live on interleaved grids.
    """
    b = field_tesla / field_unit
    length = 1 / np.sqrt(abs(b))
    step = 0.02 * length
    y = np.arange(-500, 501) * step
    off = np.empty(2 * len(y))
    off[0::2] = v_au * (-1 / step + b * y / 2)
    off[1::2] = v_au * (1 / step + b * y / 2)
    position = y[0] + (np.arange(len(off) + 1) - 1) * step / 2
    diagonal = force_ratio * v_au * abs(b) * position
    window = 3.5 * v_au / length
    return hartree * eigh_tridiagonal(
        diagonal, off, eigvals_only=True, select="v",
        select_range=(-window, window))


def ribbon(field, strain_gradient, valley, centre=0.0):
    """Off-diagonal elements (eV) and positions of the ribbon at one k_x.

    k_x is chosen so that the local Dirac point lies at 'centre'.
    """
    count = int(half_width / (1.5 * bond))
    row_a = 1.5 * bond * np.arange(-count, count + 1)
    row_b = row_a + 0.5 * bond

    def displaced(y):
        return y + strain_gradient * y**2 / 2

    def hop(length):
        return hopping * np.exp(-beta * (length / bond - 1))

    ya, yb = displaced(row_a), displaced(row_b)
    slanted = hop(np.hypot(lattice / 2, yb - ya))
    upright = hop(ya[1:] - yb[:-1])
    stretch = 1 + strain_gradient * centre
    local_upright = hop(bond * stretch)
    local_slanted = hop(np.hypot(lattice / 2, bond * stretch / 2))
    k_x = (valley * 2 / lattice * np.arccos(local_upright / (2 * local_slanted))
           + flux_factor * field * displaced(centre))
    kinetic = k_x - flux_factor * field * (ya + yb) / 2
    off = np.empty(2 * len(ya) - 1)
    off[0::2] = 2 * slanted * np.cos(kinetic * lattice / 2)
    off[1::2] = upright
    return off, row_a


def ribbon_levels(field, strain_gradient, valley, centre=0.0):
    off, _ = ribbon(field, strain_gradient, valley, centre)
    return eigh_tridiagonal(np.zeros(len(off) + 1), off, eigvals_only=True,
                            select="v", select_range=(0.01, 0.20))


def zero_level_polarization(field, strain_gradient, valley):
    """(A - B)/(A + B) weight of zero modes away from the ribbon edges."""
    off, rows = ribbon(field, strain_gradient, valley)
    _, vectors = eigh_tridiagonal(np.zeros(len(off) + 1), off, select="v",
                                  select_range=(-0.005, 0.005))
    inner = np.abs(rows) < 50.0
    weight_a = np.sum(vectors[0::2][inner]**2)
    weight_b = np.sum(vectors[1::2][inner]**2)
    assert abs(weight_a + weight_b - 1) < 0.05   # one interior zero mode
    return (weight_a - weight_b) / (weight_a + weight_b)


fields = {+1: B_real + B_pseudo, -1: B_real - B_pseudo}
names = {+1: "K", -1: "K'"}

# Dirac operator: level formula for both signs of field, and level coincidence
for field in (fields[1], fields[-1], -fields[-1]):
    numeric = dirac_levels(field)
    numeric = numeric[numeric > 0.1 * level(field)]
    for n in (1, 2, 3, 4):
        assert abs(numeric[n - 1] / level(field, n) - 1) < 2e-3
dirac_k = dirac_levels(fields[1])
dirac_kp = dirac_levels(fields[-1])
first_k = dirac_k[dirac_k > 0.1 * level(fields[1])][0]
fourth_kp = dirac_kp[dirac_kp > 0.1 * level(fields[-1])][3]
assert abs(first_k / fourth_kp - 1) < 2e-3

# Ribbon: both fields, each field alone, and reversed real field.
# The 1% tolerance allows for lattice and finite-strain corrections.
ribbon_first = {}
for valley in (+1, -1):
    ribbon_first[valley] = ribbon_levels(B_real, gradient, valley)[0]
    assert abs(ribbon_first[valley] / level(fields[valley]) - 1) < 0.01
    only_strain = ribbon_levels(0.0, gradient, valley)[0]
    assert abs(only_strain / level(B_pseudo) - 1) < 0.01
    only_real = ribbon_levels(B_real, 0.0, valley)[0]
    assert abs(only_real / level(B_real) - 1) < 0.01
    reversed_real = ribbon_levels(-B_real, gradient, valley)[0]
    assert abs(reversed_real / level(fields[-valley]) - 1) < 0.01

# Sublattice of the zero level: real field dominant, then pseudofield dominant
weak_field = 2.0
strong = {s: zero_level_polarization(B_real, gradient, s) for s in (1, -1)}
weak = {s: zero_level_polarization(weak_field, gradient, s) for s in (1, -1)}
assert min(abs(p) for p in [*strong.values(), *weak.values()]) > 0.95
assert strong[1] * strong[-1] < 0
assert weak[1] * weak[-1] > 0

# Scalar deformation potential: reduction of the first-level spacing when the
# real field and the pseudofield are both uniform
reductions = {}
for coefficient in (1.0, 3.0):        # eV per unit strain, rough
    for valley in (+1, -1):
        field = fields[valley]
        ratio = coefficient * gradient / (hbar_v * flux_factor * field)
        factor = (1 - ratio**2)**0.75
        spectrum = dirac_levels(field, ratio)
        zero = spectrum[np.argmin(np.abs(spectrum))]
        first = spectrum[spectrum > 0.1 * level(field)][0]
        assert abs((first - zero) / (level(field) * factor) - 1) < 5e-3
        reductions[coefficient, valley] = (ratio, factor)

# Report
print(f"Real field: {B_real:.1f} T; pseudofield: {B_pseudo:.1f} T")
print(f"Fermi velocity: {velocity:.2e} m/s = {v_au:.5f} a.u.")
print(f"Atomic unit of magnetic field: {field_unit:.5e} T")
print(f"Lattice constant: {lattice:.3f} nm; bond length: {bond:.4f} nm")
print(f"Hopping fixed by velocity: {hopping:.3f} eV; beta: {beta:.1f}")
for s in (1, -1):
    B = fields[s]
    print(f"{names[s]}: effective field {B:.1f} T = {B/field_unit:.4e} a.u.")
    print(f"{names[s]}: magnetic length {magnetic_length(B):.2f} nm")
    print(f"{names[s]}: FIRST LEVEL +/-{level(B):.4f} eV"
          f" = {level(B)/hartree:.4e} hartree")
    print(f"{names[s]}: ribbon first level {ribbon_first[s]:.4f} eV, deviation"
          f" {100*(ribbon_first[s]/level(B)-1):+.2f} %")
print(f"Ratio of first levels K/K': {level(fields[1])/level(fields[-1]):.4f}")
print(f"Dirac grid: K n=1 {first_k:.4f} eV; K' n=4 {fourth_kp:.4f} eV")
print(f"Ribbon: K' n=4 {ribbon_levels(B_real, gradient, -1)[3]:.4f} eV")
print(f"First level, real field alone: {level(B_real):.4f} eV")
print(f"First level, pseudofield alone: {level(B_pseudo):.4f} eV")
print(f"Strain gradient needed without sublattice relaxation: {100*gradient:.4f} % per nm")
print(f"Strain change over 100 nm: {100*gradient*100:.2f} %")
print("Zero-level sublattice polarization (A-B)/(A+B), ribbon:")
print(f"  real {B_real:.0f} T: K {strong[1]:+.3f}, K' {strong[-1]:+.3f}")
print(f"  real {weak_field:.0f} T: K {weak[1]:+.3f}, K' {weak[-1]:+.3f}")
print(f"Strain at {offset:.0f} nm from centre: {100*gradient*offset:.2f} %")
for s in (1, -1):
    low = ribbon_levels(B_real, gradient, s, -offset)[0]
    high = ribbon_levels(B_real, gradient, s, offset)[0]
    print(f"{names[s]}: ribbon first level, compressed side {low:.4f} eV,"
          f" stretched side {high:.4f} eV")
for (coefficient, s), (ratio, factor) in reductions.items():
    print(f"Uniform fields, scalar coefficient {coefficient:.0f} eV, {names[s]}: force ratio"
          f" {ratio:.3f}, spacing {factor*level(fields[s]):.4f} eV"
          f" (factor {factor:.3f})")
for s in (1, -1):
    collapse = hbar_v * flux_factor * fields[s] / gradient
    coulomb = e / (4*np.pi*const.epsilon_0*kappa
                   * magnetic_length(fields[s])*1e-9)
    print(f"{names[s]}: scalar coefficient for collapse in uniform fields {collapse:.2f} eV")
    print(f"{names[s]}: Coulomb scale, dielectric constant {kappa:.0f}:"
          f" {coulomb:.4f} eV")
zeeman = 2 * const.physical_constants["Bohr magneton in eV/T"][0] * B_real
print(f"Zeeman splitting (g = 2): {zeeman:.5f} eV")
print(f"Broadening hbar/time for {scattering_time*1e12:.1f} ps:"
      f" {hbar/e/scattering_time:.4f} eV")
for temperature in (4.2, 300.0):
    print(f"Thermal energy at {temperature:.1f} K:"
          f" {const.k*temperature/e:.5f} eV")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Real field: 10.0 T; pseudofield: 6.0 T
Fermi velocity: 1.00e+06 m/s = 0.45710 a.u.
Atomic unit of magnetic field: 2.35052e+05 T
Lattice constant: 0.246 nm; bond length: 0.1420 nm
Hopping fixed by velocity: 3.090 eV; beta: 3.0
K: effective field 16.0 T = 6.8070e-05 a.u.
K: magnetic length 6.41 nm
K: FIRST LEVEL +/-0.1451 eV = 5.3334e-03 hartree
K: ribbon first level 0.1451 eV, deviation -0.01 %
K': effective field 4.0 T = 1.7018e-05 a.u.
K': magnetic length 12.83 nm
K': FIRST LEVEL +/-0.0726 eV = 2.6667e-03 hartree
K': ribbon first level 0.0724 eV, deviation -0.25 %
Ratio of first levels K/K': 2.0000
Dirac grid: K n=1 0.1451 eV; K' n=4 0.1451 eV
Ribbon: K' n=4 0.1436 eV
First level, real field alone: 0.1147 eV
First level, pseudofield alone: 0.0889 eV
Strain gradient needed without sublattice relaxation: 0.0863 % per nm
Strain change over 100 nm: 8.63 %
Zero-level sublattice polarization (A-B)/(A+B), ribbon:
  real 10 T: K -1.000, K' +1.000
  real 2 T: K -1.000, K' -1.000
Strain at 20 nm from centre: 1.73 %
K: ribbon first level, compressed side 0.1497 eV, stretched side 0.1407 eV
K': ribbon first level, compressed side 0.0691 eV, stretched side 0.0748 eV
Uniform fields, scalar coefficient 1 eV, K: force ratio 0.054, spacing 0.1448 eV (factor 0.998)
Uniform fields, scalar coefficient 1 eV, K': force ratio 0.216, spacing 0.0700 eV (factor 0.965)
Uniform fields, scalar coefficient 3 eV, K: force ratio 0.162, spacing 0.1423 eV (factor 0.980)
Uniform fields, scalar coefficient 3 eV, K': force ratio 0.647, spacing 0.0483 eV (factor 0.665)
K: scalar coefficient for collapse in uniform fields 18.54 eV
K: Coulomb scale, dielectric constant 4: 0.0561 eV
K': scalar coefficient for collapse in uniform fields 4.63 eV
K': Coulomb scale, dielectric constant 4: 0.0281 eV
Zeeman splitting (g = 2): 0.00116 eV
Broadening hbar/time for 0.1 ps: 0.0066 eV
Thermal energy at 4.2 K: 0.00036 eV
Thermal energy at 300.0 K: 0.02585 eV
ALL CHECKS PASSED
```
